# Pauli Blocking by Rejection and the Stationary Fermi-Dirac Distribution

## 1. Two groups of states

Take two groups of electron states, each with the same large number of states. Those in group 1 have energy $E_1$, those in group 2 the higher energy $E_2$. Let $f_1$ and $f_2$ be the fractions that are occupied. If all final states were free, an electron in group 1 would scatter to group 2 at the rate $W_{12}$, and one in group 2 would return at the rate $W_{21}$. The agent of scattering is a bath, such as the lattice vibrations, at temperature $T$, and the rates obey detailed balance:

$$\frac{W_{12}}{W_{21}}=e^{-(E_2-E_1)/kT}.$$

Now accept each proposed event with probability one minus the occupation of the final group. The upward and downward flows, per state of a group, are equal when

$$f_1W_{12}(1-f_2)=f_2W_{21}(1-f_1).$$

Divide by $W_{21}(1-f_1)(1-f_2)$ and insert detailed balance:

$$\frac{f_1}{1-f_1}\,e^{-(E_2-E_1)/kT}=\frac{f_2}{1-f_2}
\quad\Longrightarrow\quad
\frac{f_1}{1-f_1}\,e^{E_1/kT}=\frac{f_2}{1-f_2}\,e^{E_2/kT}.$$

Call the common value $e^{\mu/kT}$. Solving $f/(1-f)=e^{(\mu-E)/kT}$ for $f$ gives

$$f=\frac{1}{e^{(E-\mu)/kT}+1},$$

the Fermi-Dirac distribution. The ratio $f/(1-f)$ arises because the occupation of the starting state multiplies one flow, and its vacancy multiplies the reverse flow.

## 2. The rule and the rate equation

For many states, let $i$ label wavevector, subband and spin, so that each state holds at most one electron. The unblocked rates satisfy

$$W_{ij}\,e^{-E_i/kT}=W_{ji}\,e^{-E_j/kT}\qquad\text{for every pair } i,j. \tag{1}$$

Phonons in equilibrium give rates of this kind. If $E_j=E_i+\hbar\omega$, the upward event absorbs a phonon and $W_{ij}=cN$; the downward event emits one and $W_{ji}=c(N+1)$, with the same squared matrix element in $c$. From $N=1/(e^{\hbar\omega/kT}-1)$ one finds $N+1=e^{\hbar\omega/kT}N$, which is (1). Elastic scattering has $E_i=E_j$ and needs $W_{ij}=W_{ji}$.

In a short time $dt$ an electron in $i$ receives a proposal to go to $j$ with probability $W_{ij}\,dt$. An independent random number accepts it with probability $1-f_j$, so the transition happens with probability $W_{ij}(1-f_j)\,dt$. After a rejection the electron stays in $i$ and its flight continues. Because the waiting times are exponential and carry no memory, a rejected proposal has no effect at all.

Counting gains and losses gives

$$\frac{df_i}{dt}=\sum_j\left[f_jW_{ji}(1-f_i)-f_iW_{ij}(1-f_j)\right]. \tag{2}$$

This is a mean-field equation: the probability that $i$ is full and $j$ empty has been replaced by $f_i(1-f_j)$. Section 5 removes this assumption. Equation (2) describes scattering alone, in a uniform system without a driving field.

## 3. Fermi-Dirac is stationary

Define

$$\phi_i=\frac{f_i}{1-f_i}\,e^{E_i/kT},\qquad K_{ij}=W_{ij}\,e^{-E_i/kT}.$$

By (1), $K_{ij}=K_{ji}$. Substituting $f_i=(1-f_i)\phi_ie^{-E_i/kT}$ into the net flow from $i$ to $j$ gives

$$\begin{aligned}
J_{ij}&=f_iW_{ij}(1-f_j)-f_jW_{ji}(1-f_i)\\
&=(1-f_i)(1-f_j)\left[W_{ij}e^{-E_i/kT}\phi_i-W_{ji}e^{-E_j/kT}\phi_j\right]\\
&=K_{ij}(1-f_i)(1-f_j)(\phi_i-\phi_j). 
\end{aligned}\tag{3}$$

For the Fermi-Dirac distribution write $x=(E_i-\mu)/kT$. Then $f_i=1/(e^x+1)$ and $1-f_i=e^x/(e^x+1)$, so $f_i/(1-f_i)=e^{-x}$ and $\phi_i=e^{\mu/kT}$ for every $i$. All the $J_{ij}$ vanish, and therefore $df_i/dt=-\sum_jJ_{ij}=0$. This proves the stationarity for any $\mu$. The band structure and the dependence of the matrix elements on momentum transfer do not matter, provided (1) holds.

The factor $1-f$ is what selects this distribution. If every event is accepted, the net flow is $K_{ij}(f_ie^{E_i/kT}-f_je^{E_j/kT})$, and it vanishes for $f_i\propto e^{-E_i/kT}$, the Maxwell-Boltzmann form. When all occupations are small, $1-f\approx1$ and the two results merge.

## 4. When is it the only stationary distribution?

Consider a finite set of states and the dimensionless free energy

$$F=\sum_i\left[f_i\ln f_i+(1-f_i)\ln(1-f_i)+\frac{E_i}{kT}f_i\right].$$

The first two terms are minus the entropy in units of $k$. For $0<f_i<1$,

$$\frac{\partial F}{\partial f_i}=\ln f_i+1-\ln(1-f_i)-1+\frac{E_i}{kT}=\ln\phi_i .$$

Hence $dF/dt=-\sum_{ij}J_{ij}\ln\phi_i$. Exchanging the names $i$ and $j$, using $J_{ji}=-J_{ij}$, and averaging the two forms gives

$$\frac{dF}{dt}=-\frac12\sum_{ij}K_{ij}(1-f_i)(1-f_j)(\phi_i-\phi_j)(\ln\phi_i-\ln\phi_j)\le0. \tag{4}$$

The sign follows because the logarithm increases with its argument, so the last two brackets never have opposite signs.

In a stationary state $dF/dt=0$, so each term of (4) is zero and $\phi_i=\phi_j$ wherever $K_{ij}>0$. If scattering connects all states, directly or through others, $\phi$ has a single value and $f$ is Fermi-Dirac.

The values 0 and 1 need separate treatment. Suppose a stationary state has $f_i=0$. Equation (2) then reads $0=\sum_jf_jW_{ji}$, so every state connected to $i$ is empty, and by repetition all states are. Similarly, $f_i=1$ gives $0=-\sum_jW_{ij}(1-f_j)$, and all states are full. For any electron number between these extremes the stationary distribution is therefore Fermi-Dirac, and since $\sum_if_i$ rises strictly with $\mu$, the number fixes $\mu$.

Without connection, each separate set of states keeps its own electron number and its own $\mu$. Spin-conserving scattering is one case: the two spin populations share one $\mu$ only if they start with suitable numbers.

## 5. Individual electrons instead of mean occupations

Let $n_i$ be 0 or 1, and accept a proposal from $i$ to $j$ when $j$ is empty. Try the weight

$$P(n)\propto\exp\left(-\sum_kn_kE_k/kT\right) \tag{5}$$

at fixed electron number. Let $n$ have $i$ full and $j$ empty, and let $n'$ be the same configuration after the move. The other electrons contribute a common factor $R$ to both weights, so

$$P(n)W_{ij}=R\,e^{-E_i/kT}W_{ij}=R\,e^{-E_j/kT}W_{ji}=P(n')W_{ji}.$$

Every move is balanced by its reverse, and (5) is stationary without any mean-field assumption.

If the electron number is allowed to vary between copies of the system, with extra weight $e^{\mu\sum_kn_k/kT}$, the total weight is a product of factors $e^{(\mu-E_k)n_k/kT}$. The occupations are then independent, with mean

$$\langle n_k\rangle=\frac{e^{(\mu-E_k)/kT}}{1+e^{(\mu-E_k)/kT}}=\frac1{e^{(E_k-\mu)/kT}+1}.$$

At fixed number the occupations are correlated, and small systems deviate. With two states and one electron, (5) gives the ratio of mean occupations $e^{(E_2-E_1)/kT}$. Fermi-Dirac with $f_1+f_2=1$ puts $\mu$ midway between the levels and gives $e^{(E_2-E_1)/2kT}$.

A larger case was solved exactly: six levels at random energies between 0 and $4kT$, with random rates obeying (1). The stationary weights agreed with (5) to about $10^{-16}$, and the means at variable number agreed with Fermi-Dirac to the same order. With three electrons fixed, the largest difference in occupation from Fermi-Dirac was 0.035 for this set of levels; other random sets give values from about 0.02 to 0.10.

A simulation usually groups states into cells. Suppose a cell has $g$ equivalent states and holds $n$ electrons. A final state drawn at random from it is empty with probability $1-n/g$, so this acceptance reproduces the process above. It requires an integer $g$ and a current count $n$. With $g=2.5$, for example, a cell with $n=2$ still accepts with probability 0.2 and becomes overfull.

If the acceptance uses a stored table $t_j$ that is not updated, the balance $f_iW_{ij}(1-t_j)=f_jW_{ji}(1-t_i)$ is solved by $f_i\propto(1-t_i)e^{-E_i/kT}$. This is Fermi-Dirac when $t=f$, but in general not for another table.

## 6. A degenerate channel at 300 K

The model is one parabolic subband in the regime of an InGaAs channel: effective mass $m=0.043\,m_e$, sheet density $n_s=2\times10^{12}\ \mathrm{cm^{-2}}$, $T=300$ K and $kT=25.85$ meV. Energy is measured from the subband bottom. The density of states, both spins included, is constant:

$$D=\frac{m}{\pi\hbar^2}=1.796\times10^{13}\ \mathrm{eV^{-1}cm^{-2}}.$$

The Fermi-Dirac function has the antiderivative $-kT\ln(1+e^{(\mu-E)/kT})$, so

$$n_s=D\int_0^\infty f\,dE=DkT\ln\left(1+e^{\mu/kT}\right),\qquad
\mu=kT\ln\left(e^{n_s/DkT}-1\right).$$

Here $n_s/DkT=2\times10^{12}/(1.796\times10^{13}\times0.02585)=4.31$, and $\mu=111.0$ meV. The electrons are strongly degenerate.

Scattering uses an optical phonon of 32 meV with coupling $c=5$ /ps, and an exchange of 2 meV with $c=0.1$ /ps that stands for acoustic phonons. The couplings do not depend on energy. The band is divided into 250 cells of 2 meV with equal numbers of states, so (1) applies to the cell rates directly.

**One pair.** Consider the cells at 111 and 143 meV, with $f=0.4999$ and $0.2248$. The optical phonon number is $N=0.4085$, so the upward rate is $5N=2.042$ /ps and the downward rate $5(N+1)=7.042$ /ps. Per state, the proposed flows are

$$0.4999\times2.042=1.021\ \text{/ps up},\qquad 0.2248\times7.042=1.583\ \text{/ps down}.$$

They differ. After acceptance they are

$$1.021\times(1-0.2248)=0.792\ \text{/ps},\qquad 1.583\times(1-0.4999)=0.792\ \text{/ps}.$$

More downward proposals are made, and a larger share of them is refused.

**Relaxation.** Equation (2) was integrated from a start in which the lowest 112 cells were all about half full, a distance of 0.49 in occupation from Fermi-Dirac at the worst cell. After 400 ps the largest distance was $10^{-12}$. The free energy $F$ per electron fell from 2.94 to 1.77, and a test found no rise on the way beyond solver error. Formula (4) was also tested at random occupations between 0.1 and 0.9: both it and a finite difference of $F$ along the flow gave $-1085.2$ /ps.

**Particles.** A Monte Carlo run followed 1113 electrons, with 20 states per cell; this represents an area of $0.056\ \mathrm{\mu m^2}$. Its time-averaged occupations appear below beside those of two altered rules at the same density.

| $E$ (meV) | Fermi-Dirac | Monte Carlo | no blocking | redraw |
|---|---|---|---|---|
| 1 | 0.986 | 0.986 | 4.145 | 0.961 |
| 65 | 0.856 | 0.853 | 0.349 | 0.788 |
| 111 | 0.500 | 0.492 | 0.059 | 0.518 |
| 151 | 0.175 | 0.169 | 0.013 | 0.266 |
| 201 | 0.030 | 0.033 | 0.002 | 0.067 |

The root-mean-square deviation of the Monte Carlo from Fermi-Dirac is 0.003 below 250 meV, and the largest is 0.011. For scale, a single snapshot of 20 independent half-filled states scatters by $\sqrt{0.25/20}=0.11$; time averaging reduces this. Of the proposals whose final state lies in the band, 22.8% were accepted. The Fermi-Dirac value of $\sum f_iW_{ij}(1-f_j)/\sum f_iW_{ij}$ is also 22.8%.

Without blocking, more than four electrons would share each state at the bottom, which the Pauli principle forbids.

## 7. Three ways to lose the result

**Redrawing the final state.** Suppose a refused electron must try new final states until one is accepted. It then leaves $i$ at the full rate $\Gamma_i=\sum_kW_{ik}$, and reaches $j$ with probability $W_{ij}(1-f_j)/\sum_kW_{ik}(1-f_k)$. Compared with the correct rule, its flow is multiplied by

$$B_i=\frac{\Gamma_i}{\sum_kW_{ik}(1-f_k)}.$$

At the Fermi-Dirac distribution the two opposing flows of a pair now have the ratio $B_i/B_j$, which is not 1 in general. The factor is large where the reachable states are nearly full, so electrons deep in the band are forced out too often. Failure of pair balance alone does not exclude a cancellation in the sum over $j$, but the last column of the table shows that none occurs here. The stationary distribution differs from Fermi-Dirac by up to 0.13, with too few electrons at the bottom and too many above $\mu$.

**Baths at different temperatures.** Put the optical phonons at 400 K and leave the acoustic exchange at 300 K. Condition (1) then holds for no single temperature. The stationary distribution differs from the 300 K Fermi-Dirac one by up to 0.07, and a fit below 300 meV gives an electron temperature of 399.9 K.

The optical bath dominates for a simple reason. For small temperature differences, the energy exchanged with a bath scales as the event rate times the square of the quantum: one factor is the energy per event, the other the imbalance between up and down. At 300 K this gives $2.04\times32^2$ against $1.24\times2^2$, or about 400 to 1. The occupation factors $f_i(1-f_j)$, summed over the band, raise this to about 700 to 1, which corresponds to a pull of 0.14 K. The acoustic bath can thus pull the electrons down by only a small fraction of a kelvin out of 100 K.

The stationary state is not one of pair balance. The acoustic flows up and down differ by as much as 2.1%, and the optical flows make up the difference.

**Missing connections.** With the acoustic exchange removed, an electron moves in steps of 32 meV alone, and the cells split into 16 separate ladders. Each ladder reached a Fermi-Dirac distribution with one $\mu$, but the values of $\mu$ spread over 30.0 meV. This spread can be predicted. The 112 cells filled at the start give each ladder seven cells and therefore the same electron number. Neighbouring ladders are copies shifted by 2 meV, so their $\mu$ shifts by 2 meV as well, and 15 shifts make 30 meV.

## 8. The model beside a real channel

The mass, density and optical phonon energy are rough typical values for an InGaAs quantum well; the constant couplings are a simplification. The optical coupling is of realistic size. The acoustic one gives a total rate of 2.6 /ps, roughly ten times a deformation-potential estimate for a 10 nm well (0.1 to 0.4 /ps). A realistic value would mix the ladders more slowly, strengthen the dominance of the optical bath, and lower the accepted rate quoted below from 4.5 to about 3.3 /ps. Real polar-optical scattering depends on momentum transfer, which alters the rates but not the stationary distribution as long as (1) holds.

The parabolic band is a poorer approximation for $\mu$. With a rough nonparabolicity $\alpha=1.2$ /eV, the density of states grows as $1+2\alpha E$, where $E$ is counted from the bulk band edge. If the confinement energy is ignored, $\mu$ at the same electron density falls by 14 meV to 97 meV. In a 10 nm well the subband bottom already lies about 80 meV above the band edge, and the fall roughly doubles, to about 83 meV above the subband bottom. A second subband matters little in a 10 nm well with hard walls: it lies 262 meV up and holds a fraction $7\times10^{-4}$ of the first subband's population. These numbers assume a parabolic band. Nonparabolicity alone reduces the spacing to about 186 meV and raises the fraction tenfold, to about $7\times10^{-3}$. Finite barriers lower the second subband further, so the small fraction does not carry over to a real well.

Collisional broadening touches the assumption itself. An electron near $\mu$ leaves its state at the accepted rate of 4.5 /ps, which corresponds to $\hbar\times\text{rate}=2.9$ meV, or $0.11\,kT$. The filling of an empty state broadens the level as well, and at $\mu$ its rate is equally large, so the full level width is about twice this value. If a simulation lets the energy change miss $\hbar\omega$ by only 2.9 meV but keeps the rate ratio $N/(N+1)$, condition (1) is violated by a factor $e^{0.11}\approx1.12$ for that pair.

A working device also has a driving field, which is a larger departure. A force $\mathbf{G}$ changes the occupation at the rate $-\mathbf{G}\cdot\nabla_{\mathbf{k}}f/\hbar$, and for a Fermi-Dirac function of energy this equals $-\mathbf{G}\cdot\mathbf{v}\,df/dE$, with $\mathbf{v}$ the group velocity. It is not zero. At 10 kV/cm, an electron with the accepted rate above gains 0.96 of the Fermi momentum between events. A departure from equilibrium relaxes at the sum of the emptying and filling rates, twice as fast at $\mu$, so the distribution shifts by about half the Fermi momentum and can't be expected to stay near equilibrium. In real InGaAs such a field also sends electrons to upper valleys, which a one-subband model does not contain. The rejection rule still applies there, with the actual occupation of the final state. What has been proved is that, without the field, the mean-field equation (2) for a finite, partly filled set of states has no stationary distribution other than Fermi-Dirac, provided (1) holds and the rates connect all states. For individual electrons at fixed number, (5) takes its place, and the mean occupations of small systems deviate from Fermi-Dirac. The numerical output below lists the values of the model runs.

## Table of computed values

```
temperature 300 K, kT = 25.85 meV
mass 0.043 m_e, sheet density 2.0e+12 cm^-2
density of states, both spins: 1.796e+13 eV^-1 cm^-2
cell width 2 meV, cells 250, top 0.50 eV
optical quantum 32 meV, coupling 5.0 /ps
acoustic quantum 2 meV, coupling 0.1 /ps
phonon numbers: optical 0.4085, acoustic 12.432
mu closed formula 110.993 meV, cells 110.993 meV
pair energies 111 and 143 meV
pair occupations 0.4999 and 0.2248
pair rates up 2.0424, down 7.0424 /ps
pair flux unblocked: up 1.0211, down 1.5829 /ps
pair flux blocked: up 0.7916, down 0.7916 /ps
start: largest distance from Fermi-Dirac 0.489
after 400 ps with rejection: 1.0e-12
free energy/kT per filled state: start 2.9379, end 1.7747
free-energy decay test: formula -1.08517e+03, difference -1.08517e+03 /ps
E (meV): Fermi-Dirac, Monte Carlo, no blocking, redraw
  1: 0.9860, 0.9860, 4.1446, 0.9614
  65: 0.8556, 0.8530, 0.3486, 0.7876
  111: 0.4999, 0.4923, 0.0588, 0.5176
  151: 0.1754, 0.1689, 0.0125, 0.2657
  201: 0.0298, 0.0333, 0.0018, 0.0670
redraw: largest distance from Fermi-Dirac 0.131
Monte Carlo: 1113 electrons, 20 states per cell
Monte Carlo sample area 0.0557 um^2
Monte Carlo deviation: rms below 250 meV 0.0030, largest 0.0112
accepted fraction: Monte Carlo 0.2278, formula 0.2275
six levels: error of Gibbs weights 1.1e-16
six levels: error of grand-canonical means 2.2e-16
six levels, three electrons: distance from FD 0.0354
optical phonons alone: mu spread within a ladder 8.3e-14 meV, across ladders 30.00 meV
optical phonons at 400 K: fitted electron T 399.9 K
  largest distance from 300 K Fermi-Dirac 0.069
  relative acoustic net flux 0.0209 (single temperature: 4.1e-13)
nonparabolicity 1.2 /eV: mu 96.9 meV, shift -14.1 meV
second subband (10 nm hard-wall well): 262 meV up, population ratio 6.6e-04
accepted rate out of a state near mu 4.458 /ps
broadening hbar*rate 2.93 meV, over kT 0.114
field 10 kV/cm: momentum gain per accepted event over Fermi momentum 0.961
```
